# Grain-Boundary Grooving by Evaporation and Condensation at Small Slope: test program

```python
"""Grain-boundary grooving by evaporation-condensation at small slope.

Result under test, for x > 0:
    h(x,t) = -2 m sqrt(A t) ierfc(x / (2 sqrt(A t))),
    depth  =  2 m sqrt(A t / pi),  with no ridge above the flat level.
h: surface height, m: slope at the groove root, t: time,
A: evaporation coefficient in h_t = A h_xx,
B: surface-diffusion coefficient in h_t = -B h_xxxx,
beta = B / (A^2 t): strength of surface diffusion against evaporation,
ierfc(z): integral of erfc from z to infinity.
The vapour is held at the equilibrium pressure of the flat surface.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import erfc, gamma


def ierfc(z):
    return np.exp(-z**2) / np.sqrt(np.pi) - z * erfc(z)


# --- the integral of erfc and the lost area, by quadrature ---
for z in (0.0, 0.4, 1.3):
    assert abs(quad(erfc, z, np.inf)[0] - ierfc(z)) < 1e-9
lost_area = quad(lambda x: 2 * ierfc(x / 2), 0, 30)[0]
assert abs(lost_area - 1.0) < 1e-8      # m A t with m = A = t = 1

# --- finite-volume solution, exact in time, unit root slope ---
cells, length = 1600, 16.0
dx = length / cells
x_cell = (np.arange(cells) + 0.5) * dx
diagonal = np.full(cells, -2.0)
diagonal[[0, -1]] = -1.0
lam, modes = eigh_tridiagonal(diagonal / dx**2,
                              np.ones(cells - 1) / dx**2)
lam = np.minimum(lam, -1e-9)            # zero mode, avoids 0/0
source = -modes[0] / dx                 # root slope enters the first cell


def grid_profile(a, b, time):
    """Solve h_t = a h_xx - b h_xxxx with zero surface flux at the root."""
    rate = lam * (a - b * lam)
    return modes @ (source * np.expm1(rate * time) / lam)


def grid_depth(a, b, time):
    return -(grid_profile(a, b, time)[0] - dx / 2)


evap = grid_profile(1, 0, 1)
profile_error = np.max(np.abs(evap + 2 * ierfc(x_cell / 2)))
assert profile_error < 2e-4
# 1e-7 allows for rounding in the sum over modes
assert evap.max() < 1e-7 and np.diff(evap).min() > -1e-7

times = np.array([0.5, 1.0, 2.0, 4.0])
power_evap = np.polyfit(np.log(times), np.log(
    [grid_depth(1, 0, t) for t in times]), 1)[0]
power_diff = np.polyfit(np.log(times), np.log(
    [grid_depth(0, 1, t) for t in times]), 1)[0]
assert abs(power_evap - 0.5) < 1e-3
assert abs(power_diff - 0.25) < 1e-3

diff = grid_profile(0, 1, 1)
ridge_height, ridge_place = diff.max(), x_cell[diff.argmax()]
depth_diff = 1 / (np.sqrt(2) * gamma(1.25))
assert abs(grid_depth(0, 1, 1) - depth_diff) < 1e-3
assert ridge_height > 0.05

# --- both mechanisms together, A = t = m = 1 ---


def combined_depth(beta):
    """Depth from numerical inversion of the Laplace-space solution."""
    beta = mp.mpf(beta)

    def transform(s):
        q = mp.sqrt(s / beta)
        return (1 / beta + q) / (s * q * mp.sqrt(1 / beta + 2 * q))
    return float(mp.invertlaplace(transform, 1, method='talbot'))


for beta in (1.0, 0.1):
    assert abs(combined_depth(beta) - grid_depth(1, beta, 1)) < 1e-3
linear_depth = 2 / np.sqrt(np.pi)
small = combined_depth(0.01) / linear_depth - 1
assert abs(small / (0.01 / 4) - 1) < 0.05
betas = (10.0, 1.0, 0.1)
ridge_ratio = [grid_profile(1, b, 1).max() / grid_depth(1, b, 1)
               for b in betas]
assert ridge_height / depth_diff > ridge_ratio[0]
assert ridge_ratio[0] > ridge_ratio[1] > ridge_ratio[2]

# --- full-slope equation h_t = A h_xx / (1 + h_x^2), similarity form ---


def full_slope_depth(slope):
    u = np.linspace(0, 12, 301)
    guess = np.array([-2 * slope * ierfc(u / 2), slope * erfc(u / 2)])
    sol = solve_bvp(
        lambda u, f: np.array([f[1],
                               (1 + f[1]**2) * (f[0] - u * f[1]) / 2]),
        lambda left, right: np.array([left[1] - slope, right[0]]),
        u, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return -sol.y[0, 0]


assert abs(full_slope_depth(0.01) / (0.01 * linear_depth) - 1) < 1e-3

# --- worked example: rough values in the regime of magnesium ---
kB, eV, torr, nm = const.k, const.e, const.torr, 1e-9
T = 850.0
p0 = 0.5 * torr
gamma_s, gamma_b = 0.7, 0.2             # J/m2
omega = 0.023 * nm**3
mass = 24.3 * const.atomic_mass
D_surface, D_lattice = 1e-5 * 1e-4, 1e-8 * 1e-4     # cm2/s to m2/s
atom_diameter = 0.4 * nm
sublimation = 1.5 * eV
t_end = 100.0

# root slope from direct minimization of interface energy
m = np.tan(np.arcsin(gamma_b / (2 * gamma_s)))
best = minimize_scalar(lambda s: 2 * gamma_s * np.sqrt(1 + s * s)
                       - gamma_b * s, bounds=(0, 1), method='bounded',
                       options={'xatol': 1e-9})
assert abs(best.x - m) < 1e-5

# kinetic flux from the Maxwell distribution of the normal velocity
flux = p0 / np.sqrt(2 * np.pi * mass * kB * T)
v_scale = np.sqrt(kB * T / mass)
mean_normal = quad(lambda w: w * np.exp(-w * w / 2)
                   / np.sqrt(2 * np.pi), 0, 12)[0] * v_scale
assert abs(p0 / (kB * T) * mean_normal / flux - 1) < 1e-8

v0 = flux * omega
capillary = gamma_s * omega / (kB * T)
A = p0 * gamma_s * omega**2 / (np.sqrt(2 * np.pi * mass)
                               * (kB * T)**1.5)
width = np.sqrt(A * t_end)
depth = 2 * m * np.sqrt(A * t_end / np.pi)
depth_quarter = 2 * m * np.sqrt(A * t_end / 4 / np.pi)

# exact Kelvin factor against the linear law at the root curvature
root_curvature = m / np.sqrt(np.pi * A * t_end)
exact_speed = v0 * np.expm1(capillary * root_curvature)
kelvin_error = exact_speed / (A * root_curvature) - 1
assert abs(kelvin_error) < 1e-3

# neglected effects
B = D_surface * gamma_s * omega**2 * omega**(-2 / 3) / (kB * T)
beta_example = B / (A**2 * t_end)
surface_change = combined_depth(beta_example) / linear_depth - 1
lattice_ratio = D_lattice * capillary / (A * width)
slope_change = full_slope_depth(m) / (m * linear_depth) - 1
free_path = kB * T / (np.sqrt(2) * np.pi * atom_diameter**2 * p0)
undersaturation = depth / (v0 * t_end)
temperature_error = undersaturation * kB * T**2 / sublimation
diff_scale = m * (B * t_end)**0.25
assert free_path > 10 * width and beta_example < 0.1

# aluminium line: pressure at which sqrt(B/A) equals the line width
T_al, D_al, line_width = 700.0, 1e-7 * 1e-4, 100 * nm
omega_al, mass_al = 0.0166 * nm**3, 27.0 * const.atomic_mass
p_bound_al = 1e-10 * torr
p_needed = (D_al * omega_al**(-2 / 3)
            * np.sqrt(2 * np.pi * mass_al * kB * T_al) / line_width**2)
assert p_needed > 1e3 * p_bound_al

print("TESTS IN UNITS m = A = t = 1 (or m = B = t = 1)")
print(f"largest profile error, grid vs formula: {profile_error:.1e}")
print(f"growth power, evaporation: {power_evap:.4f}")
print(f"growth power, surface diffusion: {power_diff:.4f}")
print(f"depth factor, evaporation: {linear_depth:.4f}")
print(f"depth factor, surface diffusion: {depth_diff:.4f}")
print(f"ridge height factor, surface diffusion: {ridge_height:.4f}")
print(f"centre of highest grid cell, near ridge top: {ridge_place:.2f}")
for b, r in zip(betas, ridge_ratio):
    print(f"ridge/depth, both mechanisms, beta={b:g}: {r:.2e}")
print("EXAMPLE INPUTS (rough, magnesium regime)")
print(f"temperature: {T:.0f} K")
print(f"vapour pressure: {p0 / torr:.2f} Torr")
print(f"surface energy: {gamma_s:.2f} J/m2")
print(f"boundary energy: {gamma_b:.2f} J/m2")
print(f"atomic volume: {omega / nm**3:.4f} nm3")
print(f"atomic mass: {mass / const.atomic_mass:.1f} u")
print(f"surface diffusivity: {D_surface * 1e4:.1e} cm2/s")
print(f"lattice diffusivity: {D_lattice * 1e4:.1e} cm2/s")
print(f"vapour atom diameter: {atom_diameter / nm:.2f} nm")
print(f"sublimation energy: {sublimation / eV:.2f} eV")
print("EXAMPLE RESULTS")
print(f"root slope m: {m:.4f}")
print(f"one-way evaporation speed v0: {v0 / nm:.3e} nm/s")
print(f"capillary length: {capillary / nm:.3f} nm")
print(f"A: {A / nm**2:.3e} nm2/s")
print(f"sqrt(At) at {t_end:.0f} s: {width / nm:.0f} nm")
print(f"depth at {t_end / 4:.0f} s: {depth_quarter / nm:.1f} nm")
print(f"depth at {t_end:.0f} s: {depth / nm:.1f} nm")
for x_nm in (1000, 2000, 4000, 8000):
    height = -2 * m * width * ierfc(x_nm * nm / (2 * width))
    print(f"height at x={x_nm} nm, {t_end:.0f} s: {height / nm:.2f} nm")
print(f"area lost per side: {m * A * t_end / nm**2:.3e} nm2")
print("SURFACE DIFFUSION ALONE, SAME TIME")
print(f"B: {B / nm**4:.3e} nm4/s")
print(f"depth: {diff_scale * depth_diff / nm:.1f} nm")
print(f"ridge height: {diff_scale * ridge_height / nm:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"crossover width sqrt(B/A): {np.sqrt(B / A) / nm:.0f} nm")
print(f"crossover time B/A^2: {B / A**2:.3f} s")
print(f"beta at {t_end:.0f} s: {beta_example:.2e}")
print(f"depth change, surface diffusion: {100 * surface_change:.3f} %")
print(f"lattice diffusion/evaporation rate: {100 * lattice_ratio:.2f} %")
print(f"depth change, full slope: {100 * slope_change:.2f} %")
print(f"Kelvin linearization error: {100 * kelvin_error:.4f} %")
print(f"vapour mean free path: {free_path / nm:.2e} nm")
print(f"undersaturation, recession = depth: {undersaturation:.2e}")
print(f"equivalent temperature error: {temperature_error:.2e} K")
print("ALUMINIUM LINE (rough)")
print(f"temperature: {T_al:.0f} K, width: {line_width / nm:.0f} nm")
print(f"surface diffusivity: {D_al * 1e4:.1e} cm2/s")
print(f"pressure needed for evaporation: {p_needed / torr:.2e} Torr")
print(f"assumed upper bound, Al: {p_bound_al / torr:.1e} Torr")
print(f"needed/bound: {p_needed / p_bound_al:.1e}")
print("success")
```

Printed output:

```
TESTS IN UNITS m = A = t = 1 (or m = B = t = 1)
largest profile error, grid vs formula: 1.7e-06
growth power, evaporation: 0.5000
growth power, surface diffusion: 0.2500
depth factor, evaporation: 1.1284
depth factor, surface diffusion: 0.7801
ridge height factor, surface diffusion: 0.1940
centre of highest grid cell, near ridge top: 2.29
ridge/depth, both mechanisms, beta=10: 1.46e-01
ridge/depth, both mechanisms, beta=1: 5.14e-02
ridge/depth, both mechanisms, beta=0.1: 2.22e-03
EXAMPLE INPUTS (rough, magnesium regime)
temperature: 850 K
vapour pressure: 0.50 Torr
surface energy: 0.70 J/m2
boundary energy: 0.20 J/m2
atomic volume: 0.0230 nm3
atomic mass: 24.3 u
surface diffusivity: 1.0e-05 cm2/s
lattice diffusivity: 1.0e-08 cm2/s
vapour atom diameter: 0.40 nm
sublimation energy: 1.50 eV
EXAMPLE RESULTS
root slope m: 0.1443
one-way evaporation speed v0: 2.811e+04 nm/s
capillary length: 1.372 nm
A: 3.856e+04 nm2/s
sqrt(At) at 100 s: 1964 nm
depth at 25 s: 159.9 nm
depth at 100 s: 319.8 nm
height at x=1000 nm, 100 s: -196.00 nm
height at x=2000 nm, 100 s: -110.68 nm
height at x=4000 nm, 100 s: -26.88 nm
height at x=8000 nm, 100 s: -0.46 nm
area lost per side: 5.566e+05 nm2
SURFACE DIFFUSION ALONE, SAME TIME
B: 3.902e+08 nm4/s
depth: 50.0 nm
ridge height: 12.4 nm
NEGLECTED EFFECTS
crossover width sqrt(B/A): 101 nm
crossover time B/A^2: 0.262 s
beta at 100 s: 2.62e-03
depth change, surface diffusion: 0.065 %
lattice diffusion/evaporation rate: 1.81 %
depth change, full slope: -0.49 %
Kelvin linearization error: 0.0028 %
vapour mean free path: 2.48e+05 nm
undersaturation, recession = depth: 1.14e-04
equivalent temperature error: 4.72e-03 K
ALUMINIUM LINE (rough)
temperature: 700 K, width: 100 nm
surface diffusivity: 1.0e-07 cm2/s
pressure needed for evaporation: 6.01e-03 Torr
assumed upper bound, Al: 1.0e-10 Torr
needed/bound: 6.0e+07
success
```
